# Why three equivalent methyl minima add no R ln 3

A methyl group turning against a rigid frame has a potential that repeats every 120°. Its torsional entropy divided by \(R\) is dimensionless, so for a given shape of the potential it can depend only on the ratios \(kT/F\) and \(V_3/kT\), where \(F\) is the rotational constant of the group and \(V_3\) its barrier, and on a pure number that counts distinct arrangements. By symmetry, the classical partition function of the full circle is three times that of one well. The number in doubt is therefore 3 or 1, and the entropy in doubt is \(R\ln 3=9.13\) J/(mol K) or nothing. Dynamics cannot settle this, because the potential is the same in both cases. The identity of the three protons does.

## A counter-example to the added term

Take one CH₃ group on a heavy silicon-centred precursor molecule in the vapour. The frame is held fixed for now and has no symmetry of its own that could exchange nuclei. The potential, with its zero at the well bottom, is

\[
V(\phi)=\frac{V_3}{2}\,(1-\cos 3\phi),\qquad H=-F\frac{d^2}{d\phi^2}+V(\phi),\qquad F=\frac{\hbar^2}{2I}.
\]

The parameters are round: a barrier of 7.0 kJ/mol (585.2 cm⁻¹), a C–H length of 0.109 nm and tetrahedral angles. Each proton lies at a distance \(r\sin\theta\) from the axis, with \(\cos\theta=-1/3\) and so \(\sin^2\theta=8/9\). Hence

\[
I=3m_{\rm H}r^2\cdot\tfrac{8}{9}=3.193\ \mathrm{u\,\mathring{A}^2},\qquad F=5.279\ \mathrm{cm^{-1}}.
\]

At 300 K, \(RT=2.494\) kJ/mol, so \(kT=585.2\times2.494/7.0=208.5\) cm⁻¹ and \(kT/F=39.5\).

**One well, classically.** The momentum integral is

\[
\int_{-\infty}^{\infty}\frac{dp}{2\pi\hbar}\,e^{-p^2/2IkT}=\frac{\sqrt{2\pi IkT}}{2\pi\hbar}=\sqrt{\frac{kT}{4\pi F}},
\]

where the last step uses \(I/\hbar^2=1/2F\). One well therefore has

\[
q_{\rm well}=\sqrt{\frac{kT}{4\pi F}}\int_{-\pi/3}^{\pi/3}e^{-V(\phi)/kT}\,d\phi=1.420 .
\]

Over the full circle the integral is \(2\pi e^{-v}I_0(v)\), with \(v=V_3/2kT=1.403\) and \(I_0\) the modified Bessel function. This gives

\[
q_{\rm full,cl}=\sqrt{\frac{\pi kT}{F}}\;e^{-v}I_0(v)=11.14\times0.3825=4.26=3\,q_{\rm well}.
\]

**The full circle, quantum mechanically.** In plane waves \(e^{im\phi}\) the kinetic energy is \(Fm^2\), and \(\cos3\phi=(e^{3i\phi}+e^{-3i\phi})/2\) couples \(m\) to \(m\pm3\) with strength \(-V_3/4\). Diagonalization with \(|m|\le60\) and a Boltzmann sum over all levels give \(q_{\rm full}=4.198\), one third of which is 1.399.

This lies 1.5% below the classical well, and the difference is a quantum correction. For an oscillator, \(q/q_{\rm cl}=(x/2)/\sinh(x/2)\approx1-x^2/24\), with \(x=\hbar\omega/kT\). Since \((\hbar\omega)^2=\hbar^2V''/I=2FV''\), the factor is \(1-FV''/12(kT)^2\). Wigner's leading correction for a general well replaces \(V''\) by its thermal average. Here that gives a factor 0.985, and the one-well value becomes 1.399, in agreement with \(q_{\rm full}/3\).

**The entropies.** From the levels, \(S=R[\ln q+\langle E\rangle/kT]\). A common shortcut treats one well as harmonic. At the minimum \(V''=9V_3/2\), so

\[
\hbar\omega=\sqrt{2F\cdot\tfrac{9}{2}V_3}=3\sqrt{V_3F}=166.7\ \mathrm{cm^{-1}},
\]

\[
S_{\rm harm}=R\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].
\]

At 300 K, \(x=0.80\) and the bracket is \(0.653+0.597=1.250\), which gives 10.39 J/(mol K). The candidates, in J/(mol K), are:

| Entropy | 300 K | 700 K |
|---|---|---|
| full circle, no division by 3 | 21.41 | 27.04 |
| full circle, \(-R\ln3\) | 12.28 | 17.91 |
| harmonic well | 10.39 | 17.26 |
| harmonic well, \(+R\ln3\) | 19.53 | 26.39 |
| harmonic well, \(-R\ln3\) | 1.26 | 8.12 |

The second row is correct for CH₃, as proved below. The harmonic well falls short of it by 1.89 J/(mol K) at 300 K and by 0.65 at 700 K. Adding \(R\ln3\) overshoots by 7.25 and 8.49 J/(mol K). The overshoot is less than 9.13 because the harmonic value was low to begin with; the added term does not repair that defect.

The shortfall is anharmonicity. At 300 K, with \(F\) fixed, it falls from 1.89 to 0.51 and then 0.09 J/(mol K) as the barrier rises from 7 to 25 and 100 kJ/mol. A missing count of three wells would instead leave 9.13 in the high-barrier limit. The sign of the shortfall is not fixed. When \(kT\) approaches or exceeds the barrier, the group tends to a free rotor, whose entropy grows as \(\tfrac12R\ln T\) against \(R\ln T\) for the oscillator. For 7 kJ/mol the shortfall passes through zero near 870 K and is \(-1.13\) J/(mol K) at 1200 K; at 300 K it is \(-0.68\) for a barrier of 2 kJ/mol. There the harmonic well is too high, and adding \(R\ln3\) overshoots by more than 9.13.

The last row shows the opposite mistake. The symmetry number divides a sum over the full circle. A one-well entropy already describes one arrangement, and dividing it by three again puts it far too low. In this sense the symmetry number “cancels” the three minima: for three identical protons, the factor 3 from the circle and the factor 1/3 from identity must be used together or both left out.

## The correct statement

Let a CH₃ group turn in a potential of period \(2\pi/3\), on a frame that adds no further permutations of identical nuclei. Let the two handed orders of the labelled protons around the axis be unable to interconvert, and let the nuclear spin states be in equilibrium. Let \(q_A\) be the partition function of the torsional levels with \(m\) divisible by 3, and \(q_E\) that of the levels with \(m\equiv1\) (mod 3). Then the partition function including spin is

\[
Z=4q_A+4q_E=\frac{8}{3}\,q_{\rm full}\left(1+\frac{\tau}{2}\right),\qquad \tau=\frac{q_A-q_E}{q_{\rm full}} .
\]

With the spin entropy \(R\ln8\) left out, as thermochemical tables usually do, and with \(\tau\) negligible,

\[
S=S_{\rm full}-R\ln3 .
\]

## Proof

**Sectors.** A potential of period \(2\pi/3\) contains only Fourier terms \(e^{3ij\phi}\) with integer \(j\). It therefore changes \(m\) by multiples of 3, and the remainder of \(m\) on division by 3 is conserved. The Hamiltonian is real, so the complex conjugate of an eigenfunction is an eigenfunction of the same energy. Conjugation turns \(m\) into \(-m\), and so remainder 1 into remainder 2. These two sectors thus have equal levels, even if the potential is not symmetric under reflection, and \(q_{\rm full}=q_A+2q_E\).

**Antisymmetry.** Protons are fermions, so the sum runs over states that change sign under odd permutations and keep it under even ones. The projector onto them is the signed average of the six permutations \(P\). A permutation acts on positions and spins together, so its trace is a product:

\[
Z=\frac16\sum_P {\rm sgn}(P)\;{\rm Tr}_{\rm space}\!\left(P\,e^{-H/kT}\right)\,{\rm Tr}_{\rm spin}(P).
\]

The labelled protons can stand around the axis in the order 1, 2, 3 or 1, 3, 2. Each order has its own full circle of angles, with the same Hamiltonian.

- The identity has space trace \(2q_{\rm full}\) and spin trace \(2^3=8\).
- Each of the three exchanges of two protons turns one handed order into the other. Since \(H\) does not connect the orders, the space trace is zero.
- Each of the two cyclic permutations keeps the order and turns the group by \(\pm2\pi/3\). The turn multiplies the three sectors by \(1,\omega,\omega^*\), with \(\omega=e^{2\pi i/3}\). Its trace on one circle is \(q_A+(\omega+\omega^*)q_E=q_A-q_E\), and the two circles give twice this. A cyclic permutation leaves a spin state unchanged only if all three spins agree, so the spin trace is 2.

Adding these contributions,

\[
Z=\tfrac16\left[2q_{\rm full}\cdot8+2\cdot2(q_A-q_E)\cdot2\right]=\tfrac83q_{\rm full}+\tfrac43(q_A-q_E).
\]

Taking out \(\tfrac83q_{\rm full}\) gives the form with \(\tau\). Inserting \(q_{\rm full}=q_A+2q_E\) gives \((\tfrac83+\tfrac43)q_A+(\tfrac{16}{3}-\tfrac43)q_E=4q_A+4q_E\).

**Entropy.** Dividing \(Z\) by 8 removes the spin factor. From \(S=\partial(RT\ln q)/\partial T\),

\[
S=S_{\rm full}-R\ln3+R\,\frac{\partial}{\partial T}\left[T\ln\left(1+\frac{\tau}{2}\right)\right].
\]

The last term vanishes with \(\tau\) and its temperature derivative, which completes the proof.

## When \(\tau\) is negligible

For a free rotor, Poisson summation with \(a=F/kT\) gives

\[
\sum_m e^{-am^2+im\alpha}=\sqrt{\frac{\pi}{a}}\sum_n e^{-(\alpha+2\pi n)^2/4a}.
\]

Setting \(\alpha=0\) gives \(q_{\rm full}\approx\sqrt{\pi/a}\), and \(\alpha=2\pi/3\) gives \(q_A-q_E\). In both sums the \(n=0\) term dominates when \(kT\gg F\), so

\[
\tau_{\rm free}\approx e^{-\pi^2kT/9F}.
\]

At 300 K the exponent is \(-43.3\) and \(\tau_{\rm free}\) is about \(10^{-19}\). A warm free methyl rotor, which has no wells at all, thus also has symmetry number three. The number was never a property of the minima.

A barrier does not spoil this. The trace \(q_A-q_E\) is a sum over imaginary-time paths that end 120° from their start, each with positive weight. A potential \(V\ge0\) multiplies each weight by a factor of at most one, so \(q_A-q_E\) cannot exceed its free value. In the example this gives \(\tau\le(11.14/4.198)\,e^{-43.3}<10^{-18}\).

At low temperature the bound is weak and the tunnelling splitting \(\Delta\) takes over. Diagonalization puts the lowest A level below the lowest E pair by \(\Delta=1.12\times10^{-3}\) cm⁻¹, or \(\Delta/k=1.61\) mK. If only these levels are occupied and \(kT\gg\Delta\),

\[
\tau=\frac{1-e^{-\Delta/kT}}{1+2e^{-\Delta/kT}}\approx\frac{\Delta}{3kT}.
\]

At 10 K this is \(5.4\times10^{-5}\), which equals the value from the full level sum. At 50 K it would be \(1.1\times10^{-5}\), while the full sum gives \(0.64\times10^{-5}\), so the excited levels taken together contribute with the opposite sign.

The rule fails when \(kT\) is no longer large compared with \(\Delta\). Far below the splitting only the A level is occupied, with four of the eight spin states, and the entropy without \(R\ln8\) tends to \(R\ln(4/8)=-R\ln2=-5.76\) J/(mol K). The negative sign means that more spin entropy was subtracted than is left. At 50 times the splitting temperature, about 81 mK, the A level and the E pair each supply four states, and the entropy is back to zero within 0.001 J/(mol K). That is the value for one well in its ground state. These millikelvin values illustrate the fixed-frame model with spins in equilibrium; they do not describe a real precursor vapour, which would condense at far higher temperatures.

## CH₂D: where \(R\ln3\) is real

Replace one proton by a deuteron and keep the potential and the fixed frame. Now only two nuclei can be exchanged. That exchange reverses the handed order, so its space trace is zero. The spin factor is \(2\cdot2\cdot3=12\), and

\[
Z=\tfrac12\left(2q_{\rm full}\cdot12\right)=12\,q_{\rm full}.
\]

No division by three remains. The deuteron can sit in any of three distinct places, and the sum over the circle counts them correctly.

The heavier group has \(F=3.961\) cm⁻¹ and, at 300 K, an entropy of 22.56 J/(mol K). This exceeds the CH₃ value by 10.28, of which 9.13 is \(R\ln3\) and 1.15 is due to mass. Classically the mass enters only through the prefactor \(F^{-1/2}\), which gives \(\tfrac12R\ln(5.279/3.961)=1.19\); the small remainder is quantum. The model neglects isotope-dependent zero-point energies of the other vibrations, which can make the three wells slightly unequal.

## A moving frame and real precursors

Let the frame turn about the same axis with rotational constant \(F_2\), and let \(K\) be the total angular momentum in units of \(\hbar\). Completing the square in the kinetic energy gives

\[
Fm^2+F_2(K-m)^2=(F+F_2)\left(m-\frac{F_2K}{F+F_2}\right)^2+\frac{FF_2}{F+F_2}K^2 .
\]

The last term is the rotation of the whole molecule, and the first is a torsion with constant \(F+F_2\). A proton permutation turns the methyl angle alone, so the sectors and their spin weights are unchanged. The offset in \(m\) only adds a phase to paths that end one or more thirds of a turn from their start, and these are negligible at 300 K for the reason given above. Hence \(Z/8=q_{\rm rot}\,q_{\rm full}/3\), where \(q_{\rm full}\) is now computed with the rotational constant \(F+F_2\) in place of \(F\), and the three survives.

For a frame moment of 100 u Å², the recoil lowers the torsional entropy at 300 K by 0.12 J/(mol K). A sixfold term \(\tfrac12V_6(1-\cos6\phi)\) with \(V_6=0.2\) kJ/mol lowers it by 0.08. Both are small beside 9.13, and neither changes the count. The recoil grows for lighter frames: it is 0.40 J/(mol K) at 30 u Å² and 1.7 for a frame as light as an SiH₃ group (about 5.8 u Å²), so there it must be included, although the count is still three.

The barrier and geometry are rough typical values for a methyl group on silicon, not data for a named compound, and 700 K stands for a hot deposition zone. Many real precursors carry several methyl groups, which breaks the single-rotor assumption. Coupling between neighbouring groups changes the entropy by an amount not computed here. If each group can turn separately by 120°, each brings its own factor of three, and a symmetric frame brings an external symmetry number as well.

A wrongly added \(R\ln3\) shifts the free energy by \(RT\ln3\), which is 2.74 kJ/mol at 300 K and 6.39 kJ/mol at 700 K per methyl group. If the error is made on one side of a reaction only, the equilibrium constant is wrong by a factor of 3 per group at fixed reaction enthalpy. If the same methyl group is miscounted on both sides, the error drops out.
